# Zero-wavevector limit of the screened exchange kernel, applied to hafnia: a numerical check

```python
"""Zero-wavevector limit of the screened exchange kernel.

Result under test (Hartree atomic units):
    v(r) = erfc(omega r)/r   has the Fourier transform
    v(q) = 4 pi/q^2 (1 - exp(-q^2/(4 omega^2))),   v(0) = pi/omega^2.
omega: range parameter (1/bohr);  q: wavevector (1/bohr);
alpha: fraction of screened exchange;  cell: edges of an orthorhombic cell;
shift c = alpha v(0)/(number of k points * cell volume): lowering of every
occupied level by the q+G=0 term of the exchange operator in an insulator.
sigma: standard deviation, per axis, of a Gaussian orbital density.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
EV_PER_NM3_IN_GPA = const.e * 1e27 / 1e9

omega = 0.11
alpha = 0.25
v_zero = np.pi / omega**2


def kernel(q):
    """Screened kernel for q > 0, free of cancellation."""
    return -4 * np.pi / q**2 * np.expm1(-q**2 / (4 * omega**2))


# ---- the transform, its limit and its curvature, from the definition ----
r_max = 80.0   # erfc(omega r) is below 1e-34 beyond this radius
for q in (0.01, 0.1, 0.3, 1.0):
    integral = quad(lambda r: np.sin(q * r) * erfc(omega * r), 0, r_max,
                    limit=400, epsabs=1e-12, epsrel=1e-11)[0]
    assert abs(4 * np.pi / q * integral / kernel(q) - 1) < 1e-8

v_zero_quad = 4 * np.pi * quad(lambda r: r * erfc(omega * r), 0, r_max,
                               epsrel=1e-12, limit=400)[0]
assert abs(v_zero_quad / v_zero - 1) < 1e-9
curvature_quad = -4 * np.pi / 6 * quad(lambda r: r**3 * erfc(omega * r),
                                       0, r_max, epsrel=1e-12, limit=400)[0]
curvature = -np.pi / (8 * omega**4)
assert abs(curvature_quad / curvature - 1) < 1e-9

qs, ws = sp.symbols("q omega", positive=True)
symbolic = 4 * sp.pi / qs**2 * (1 - sp.exp(-qs**2 / (4 * ws**2)))
assert sp.simplify(sp.limit(symbolic, qs, 0) - sp.pi / ws**2) == 0

# bare Coulomb kernel with a decaying regulator exp(-kappa r)
for kappa in (0.2, 0.05):
    q = 0.5
    integral = quad(lambda r: np.exp(-kappa * r), 0, np.inf,
                    weight="sin", wvar=q)[0]
    assert abs(4 * np.pi / q * integral * (q**2 + kappa**2)
               / (4 * np.pi) - 1) < 1e-6

print(f"range parameter omega = {omega:.2f} 1/bohr")
print(f"v(0), formula         = {v_zero:.4f} hartree bohr^3")
print(f"v(0), quadrature      = {v_zero_quad:.4f} hartree bohr^3")
v_zero_ev_nm3 = v_zero * HARTREE_EV * BOHR_NM**3
print(f"v(0), converted       = {v_zero_ev_nm3:.4f} eV nm^3")
print(f"q^2 coefficient       = {curvature:.1f} hartree bohr^5")
print("q (1/bohr), screened v, bare v (hartree bohr^3):")
for q in (1.0, 0.1, 0.01, 0.001):
    print(f"  {q:6.3f}  {kernel(q):10.4f}  {4 * np.pi / q**2:14.4f}")
print("q (1/bohr), plain 1-exp, expm1 form (hartree bohr^3):")
for q in (1e-8, 1e-9):
    plain = 4 * np.pi / q**2 * (1 - np.exp(-q**2 / (4 * omega**2)))
    assert abs(kernel(q) / v_zero - 1) < 1e-10
    assert abs(plain / v_zero - 1) > 1e-3
    print(f"  {q:.0e}  {plain:10.4f}  {kernel(q):10.4f}")

# ---- hafnia cell (rough edges) ----
cell_nm = np.array([0.52, 0.50, 0.50])
cell = cell_nm / BOHR_NM
volume = np.prod(cell)
volume_nm3 = np.prod(cell_nm)
formula_units = 4
electrons = formula_units * (4 + 2 * 6)


def level_shift(n, vol=volume):
    """Shift c in hartree for an n x n x n mesh."""
    return alpha * v_zero / (n**3 * vol)


# ---- self-consistent model crystal, plane waves along one axis ----
def model_crystal(value_at_zero, n_k=4, g_max=4, potential=-0.1):
    """One occupied band; returns levels and energy per cell and spin."""
    g_unit = 2 * np.pi / cell[0]
    g_index = np.arange(-g_max, g_max + 1)
    size = len(g_index)
    k_points = np.arange(n_k) / n_k * g_unit
    one_body = [np.diag((k + g_index * g_unit)**2 / 2)
                + potential * (np.eye(size, k=1) + np.eye(size, k=-1))
                for k in k_points]
    occupied = [np.linalg.eigh(h)[1][:, 0] for h in one_body]
    old = np.zeros((n_k, size))
    for _ in range(200):
        fock = [h.copy() for h in one_body]
        for jp in range(n_k):
            for shift in range(-2 * g_max, 2 * g_max + 1):
                moved = np.zeros(size)
                for i in range(max(0, shift), min(size, size + shift)):
                    moved[i] = occupied[jp][i - shift]
                pair = np.outer(moved, moved)
                for j in range(n_k):
                    q = abs(k_points[j] - k_points[jp] + shift * g_unit)
                    v = value_at_zero if (j == jp and shift == 0) \
                        else kernel(q)
                    fock[j] -= alpha * v / (n_k * volume) * pair
        solved = [np.linalg.eigh(f) for f in fock]
        levels = np.array([s[0] for s in solved])
        occupied = [s[1][:, 0] for s in solved]
        change = np.max(np.abs(levels - old))
        old = levels
        if change < 1e-12:
            break
    assert change < 1e-11
    energy = np.mean([(levels[j, 0] + occupied[j] @ one_body[j] @ occupied[j])
                      / 2 for j in range(n_k)])
    return levels, energy


levels_kept, energy_kept = model_crystal(v_zero)
levels_dropped, energy_dropped = model_crystal(0.0)
c_model = alpha * v_zero / (4 * volume)
difference = levels_kept - levels_dropped
assert np.max(np.abs(difference[:, 0] + c_model)) < 1e-8
assert np.max(np.abs(difference[:, 1:])) < 1e-8
assert abs(energy_kept - energy_dropped + c_model / 2) < 1e-8
print("model crystal, change on keeping the q+G=0 term (eV):")
print(f"  occupied {difference[:, 0].mean() * HARTREE_EV:.5f},"
      f" largest empty {np.abs(difference[:, 1:]).max() * HARTREE_EV:.5f},"
      f" predicted -c {-c_model * HARTREE_EV:.5f}")


# ---- mesh error for a localized orbital ----
def self_exchange(sigma):
    """Screened self-interaction of one isolated Gaussian density."""
    wide = np.sqrt(sigma**2 + 1 / (4 * omega**2))
    return (1 / sigma - 1 / wide) / np.sqrt(np.pi)


def image_sum(lengths, sigma, offset=(0.0, 0.0, 0.0)):
    """Screened interaction with all copies in other supercells."""
    n = np.arange(-7, 8)
    grid = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
    grid = grid[np.any(grid != 0, axis=1)]
    dist = np.linalg.norm(grid * lengths + np.array(offset), axis=1)
    wide = np.sqrt(sigma**2 + 1 / (4 * omega**2))
    return np.sum((erfc(dist / (2 * wide)) - erfc(dist / (2 * sigma))) / dist)


def mesh_sum(lengths, sigma):
    """Reciprocal-space exchange sum without its zero-wavevector term."""
    steps = 2 * np.pi / lengths
    axes = []
    for step in steps:
        top = int(np.ceil(6.5 / sigma / step))
        axes.append((np.arange(-top, top + 1) * step)**2)
    k2 = (axes[0][:, None, None] + axes[1][None, :, None]
          + axes[2][None, None, :]).ravel()
    k2 = k2[k2 > 0]
    return np.sum(kernel(np.sqrt(k2)) * np.exp(-k2 * sigma**2)) \
        / np.prod(lengths)


sigma_nm = 0.05
sigma = sigma_nm / BOHR_NM
isolated = self_exchange(sigma)
isolated_quad = quad(lambda q: q**2 * kernel(q) * np.exp(-q**2 * sigma**2),
                     1e-9, 10 / sigma, limit=400)[0] / (2 * np.pi**2)
assert abs(isolated_quad / isolated - 1) < 1e-7

to_ev = alpha * HARTREE_EV
print(f"hafnia cell edges = {cell_nm[0]:.2f}, {cell_nm[1]:.2f},"
      f" {cell_nm[2]:.2f} nm; volume = {volume_nm3:.4f} nm^3")
print(f"exchange fraction = {alpha:.2f}; valence electrons = {electrons}")
print(f"orbital width = {sigma_nm:.2f} nm;"
      f" alpha * self-exchange = {isolated * to_ev:.4f} eV")
print("mesh n, c (eV), error with term kept (eV), error if dropped (eV):")
for n in (1, 2, 3, 4):
    lengths = n * cell
    without_zero = mesh_sum(lengths, sigma)
    with_zero = without_zero + v_zero / np.prod(lengths)
    images = image_sum(lengths, sigma)
    assert abs(with_zero - isolated - images) < 1e-9
    kept = images * to_ev
    dropped = (without_zero - isolated) * to_ev
    assert abs(kept) < abs(dropped)
    if n > 1:
        assert abs(kept) < 0.1 * abs(dropped)
    print(f"  {n}  {level_shift(n) * HARTREE_EV:.4f}  {kept:.2e}"
          f"  {dropped:.4f}")

# ---- energy and pressure errors if the term is dropped ----
print("if dropped: mesh n, energy error (eV/cell), false pressure (GPa),")
print("  false preference for a 4 % larger cell (meV per formula unit):")
for n in (2, 4):
    def missing(vol):
        return electrons / 2 * level_shift(n, vol) * HARTREE_EV
    pressure = missing(volume) / volume_nm3
    h = 1e-4
    slope = -(missing(volume * (1 + h)) - missing(volume * (1 - h))) \
        / (2 * h * volume_nm3)
    assert abs(slope / pressure - 1) < 1e-6
    preference = (missing(volume) - missing(1.04 * volume)) / formula_units
    print(f"  {n}  {missing(volume):.4f}  {pressure * EV_PER_NM3_IN_GPA:.3f}"
          f"  {preference * 1000:.2f}")

# ---- sizes of some effects the example neglects ----
# Band dispersion, the largest one, is not sized here: the Gaussian orbital
# stands for a flat band. With a realistic valence width the kept-term error
# falls much more slowly with n, and its sign depends on the mesh.
print("some neglected effects (band dispersion, the largest, not sized):")
for width_nm in (0.04, 0.06):
    value = image_sum(2 * cell, width_nm / BOHR_NM) * to_ev
    print(f"  kept-term error, n=2, width {width_nm:.2f} nm: {value:.2e} eV")
overlap = np.exp(-cell_nm.min()**2 / (8 * sigma_nm**2))
print(f"  overlap of copies in neighbouring cells: {overlap:.1e}")
for n in (1, 2):
    step = 0.05
    centre = image_sum(n * cell, sigma)
    dipole_terms = []
    for axis in range(3):
        move = np.zeros(3)
        move[axis] = step
        second = (image_sum(n * cell, sigma, move) - 2 * centre
                  + image_sum(n * cell, sigma, -move)) / step**2
        dipole_terms.append(abs(second) * sigma**2 * to_ev)
    print(f"  dipolar pair density, image term, n={n}:"
          f" {max(dipole_terms):.1e} eV")
semicore = electrons + 6 * formula_units
energy_semicore = semicore / 2 * level_shift(4) * HARTREE_EV
print(f"  with Hf 5p semicore, {semicore} electrons, n=4:"
      f" energy error {energy_semicore:.4f} eV/cell")

print("done: every assertion held")
```

Output:

```
range parameter omega = 0.11 1/bohr
v(0), formula         = 259.6358 hartree bohr^3
v(0), quadrature      = 259.6358 hartree bohr^3
v(0), converted       = 1.0469 eV nm^3
q^2 coefficient       = -2682.2 hartree bohr^5
q (1/bohr), screened v, bare v (hartree bohr^3):
   1.000     12.5664         12.5664
   0.100    234.5695       1256.6371
   0.010    259.3677     125663.7061
   0.001    259.6331   12566370.6144
q (1/bohr), plain 1-exp, expm1 form (hartree bohr^3):
  1e-08    265.0780    259.6358
  1e-09      0.0000    259.6358
model crystal, change on keeping the q+G=0 term (eV):
  occupied -0.50333, largest empty 0.00000, predicted -c -0.50333
hafnia cell edges = 0.52, 0.50, 0.50 nm; volume = 0.1300 nm^3
exchange fraction = 0.25; valence electrons = 64
orbital width = 0.05 nm; alpha * self-exchange = 3.2354 eV
mesh n, c (eV), error with term kept (eV), error if dropped (eV):
  1  2.0133  9.12e-01  -1.1016
  2  0.2517  7.78e-03  -0.2439
  3  0.0746  1.85e-05  -0.0745
  4  0.0315  6.93e-09  -0.0315
if dropped: mesh n, energy error (eV/cell), false pressure (GPa),
  false preference for a 4 % larger cell (meV per formula unit):
  2  8.0533  9.925  77.44
  4  1.0067  1.241  9.68
some neglected effects (band dispersion, the largest, not sized):
  kept-term error, n=2, width 0.04 nm: 7.25e-03 eV
  kept-term error, n=2, width 0.06 nm: 8.47e-03 eV
  overlap of copies in neighbouring cells: 3.7e-06
  dipolar pair density, image term, n=1: 2.5e-02 eV
  dipolar pair density, image term, n=2: 5.8e-04 eV
  with Hf 5p semicore, 88 electrons, n=4: energy error 1.3842 eV/cell
done: every assertion held
```
